# Kinetic-Energy Orderings for Position-Dependent Mass and Their Abrupt-Junction Limits

**Q.** I am modelling an electron whose effective mass depends on position. Since \(p\) and \(m(x)\) do not commute, I wrote the kinetic energy as \(p\,\frac{1}{2m}\,p\). My reason is that a Hamiltonian must be Hermitian, and this is the Hermitian form. Is anything missing?

**A.** The operator may well be right, but the reason does not select it. Take one dimension, atomic units, a smooth \(m(x)>0\), and the von Roos family

\[
T_{\alpha\gamma}=-\tfrac14\left[m^\alpha\partial m^\beta\partial m^\gamma+m^\gamma\partial m^\beta\partial m^\alpha\right],\qquad \alpha+\beta+\gamma=-1 ,
\]

with real exponents. Each derivative acts on everything to its right. The sum rule makes every member equal to \(p^2/2m\) when the mass is constant. For functions vanishing at the ends, two integrations by parts give

\[
\int\phi^* m^\alpha\left(m^\beta(m^\gamma\psi)'\right)'dx
=-\int(m^\alpha\phi^*)'m^\beta(m^\gamma\psi)'dx
=\int\left[m^\gamma\left(m^\beta(m^\alpha\phi^*)'\right)'\right]\psi\,dx .
\]

The first term of \(T_{\alpha\gamma}\) thus turns into the second, and conversely. Their sum is symmetric for every \(\alpha,\gamma\). Your operator is the BenDaniel-Duke case \(\alpha=\gamma=0\), \(\beta=-1\).

**Q.** Then what does Hermiticity exclude?

**A.** It excludes \(-\frac{1}{2m}\partial^2\), for example. For real functions its symmetry defect is

\[
-\tfrac12\int\frac{1}{m}(\phi\psi''-\phi''\psi)\,dx=\tfrac12\int\left(\frac1m\right)'(\phi\psi'-\phi'\psi)\,dx ,
\]

because \(\phi\psi''-\phi''\psi=(\phi\psi'-\phi'\psi)'\). This is generally nonzero when \(m\) varies. A two-parameter family still survives.

**Q.** Perhaps its members are the same operator written differently?

**A.** Expand one and see. Let \(u=\ln m\), so \((m^\gamma\psi)'=m^\gamma(\psi'+\gamma u'\psi)\). Since \(\beta+\gamma=-1-\alpha\),

\[
\begin{aligned}
m^\alpha\partial m^\beta\partial m^\gamma\psi
&=m^\alpha\left[m^{-1-\alpha}(\psi'+\gamma u'\psi)\right]'\\
&=\frac1m\left[\psi''+(\gamma-1-\alpha)u'\psi'+\gamma u''\psi-\gamma(1+\alpha)u'^2\psi\right].
\end{aligned}
\]

Add the expression with \(\alpha\) and \(\gamma\) exchanged. The coefficients of \(u'\psi'\) sum to \(-2\), and those of \(u'^2\psi\) to \(-(\alpha+\gamma+2\alpha\gamma)\). Multiplying by \(-\frac14\), and using \((\psi'/m)'=(\psi''-u'\psi')/m\),

\[
T_{\alpha\gamma}=-\tfrac12\,\partial\frac1m\partial+U,\qquad
U=\frac{1}{4m}\left[(\alpha+\gamma+2\alpha\gamma)u'^2-(\alpha+\gamma)u''\right].
\]

The orderings differ by an effective potential. If \(\ln m\) changes by \(L\) over a length \(\ell\), its terms are of order \(L^2/(m\ell^2)\) and \(L/(m\ell^2)\). The choice is harmless when these are small compared with the energies of interest.

When they are not small, spectra can differ, though not for every pair: for an exponential mass \(u''=0\), and two orderings with the same \(\alpha+\gamma+2\alpha\gamma\) coincide. In a hard box \(-5<x<5\) bohr with \(m=\exp[\ln 4\,(1+\tanh x)/2]\), the ground level is 0.0263 hartree for BenDaniel-Duke and 0.0138 hartree for Gora-Williams (\(\alpha=-1\), \(\beta=\gamma=0\)).

**Q.** My masses jump at an interface. Then \(u'^2\) and \(u''\) are singular. Doesn't that eliminate every ordering except mine?

**A.** Not every one. Let the mass change over a width \(w\) with a fixed profile shape, and take \(w\to0\) at the end. It helps to separate the mean of the outer exponents from their difference:

\[
a=\frac{\alpha+\gamma}{2},\qquad \delta=\alpha-\gamma,\qquad b=-1-2a .
\]

Compare \(T_{\alpha\gamma}\) with the equal-exponent operator \(T_{aa}\). The sum \(\alpha+\gamma\) is the same in both, so the \(u''\) terms cancel in the difference. With \(\alpha\gamma=a^2-\delta^2/4\), what remains is

\[
T_{\alpha\gamma}-T_{aa}=\frac{2(\alpha\gamma-a^2)}{4m}u'^2=-\frac{\delta^2u'^2}{8m}.
\]

Unequal outer exponents add an attraction wherever the mass varies. Now put \(\psi=m^{-a}f\) in \(T_{\alpha\gamma}\psi+V\psi=E\psi\) and multiply by \(-2m^{-a}\):

\[
(m^bf')'+\frac{\delta^2}{4}u'^2m^bf=-2(E-V)m^{-2a}f. \tag{1}
\]

Define \(g=m^bf'\). If \(\delta=0\), integrating (1) over the layer changes \(g\) by an amount of order \(w\), for bounded \(V\). Since \(f'=m^{-b}g\), \(f\) also changes by order \(w\). In the limit both

\[
m^a\psi\quad\text{and}\quad m^b(m^a\psi)'
\]

are continuous, whatever the profile. The singular parts of \(U\) have been absorbed in the jump of \(\psi\) itself. These equal-exponent operators form the Morrow-Brownstein subfamily. Their kinetic energy, \(\frac12\int m^b|f'|^2dx\), is never negative.

**Q.** So \(a\) remains free. Can it affect anything observable, or only the jump in \(\psi\)?

**A.** It affects transmission. The current is \(\mathrm{Im}(\psi^*\psi')/m=\mathrm{Im}(f^*g)\), because \(m^{-1-2a}=m^b\). Let \(k_j\) be the wave number on side \(j\) and \(q_j=m_j^bk_j\). For a wave incident from the left, continuity of \(f\) and \(g\) reads

\[
1+r=t,\qquad q_1(1-r)=q_2t .
\]

Adding \(q_1\) times the first equation to the second gives \(t=2q_1/(q_1+q_2)\), so

\[
\mathcal T=\frac{q_2}{q_1}|t|^2=\frac{4q_1q_2}{(q_1+q_2)^2}.
\]

Take masses 1 and 4, energy 0.5 hartree, and potentials 0 on the left and 0.3 hartree on the right. Then \(k_1=1\) and \(k_2=1.265\) per bohr. BenDaniel-Duke has \(b=-1\), so \(q_2=0.316\) and \(\mathcal T=0.730\). Zhu-Kroemer, \(\alpha=\gamma=-\frac12\), has \(b=0\), so \(q_2=1.265\) and \(\mathcal T=0.986\).

The potential step matters in this comparison. Without it \(k_j\propto\sqrt{m_j}\), and \(q_2/q_1=(m_2/m_1)^{b+1/2}\) would be \(\frac12\) for the first ordering and 2 for the second. The formula for \(\mathcal T\) is unchanged when this ratio is inverted, so both would give \(8/9\). One transmission experiment need not distinguish two orderings.

**Q.** And unequal exponents? I would argue that \(m^\alpha\psi\) and \(m^\gamma\psi\) both get differentiated, so both must be continuous. With a mass jump that forces \(\psi=0\). Is the junction simply a hard wall?

**A.** That argument finds the usual behaviour at fixed energy, but it misses a collapsing level and some exceptional profiles.

First the level. Multiply \(T_{\alpha\gamma}\psi\) by \(\psi\) and integrate, with \(\psi=m^{-a}f\) real:

\[
\langle T_{\alpha\gamma}\rangle=
\frac{\frac12\int m^bf'^2dx-\frac{\delta^2}{8}\int m^bu'^2f^2dx}{\int m^{-2a}f^2dx}.
\]

Choose \(f=1\) in the layer, falling linearly to zero over a length \(\lambda w\) on each side. With \(x=ws\), the numerator is

\[
\frac1w\left[\frac{m_1^b+m_2^b}{2\lambda}-\frac{\delta^2}{8}\int m^b\left(\frac{du}{ds}\right)^2ds\right].
\]

The integral is positive, so a large enough fixed \(\lambda\) makes the bracket negative. The denominator is proportional to \(w\). By the variational principle the lowest energy lies below a negative constant times \(1/w^2\), apart from a bounded shift due to \(V\).

It cannot fall faster, because \(T_{aa}\ge0\) and the added attraction is itself no deeper than a constant times \(1/w^2\). The abrupt limit therefore has no lowest energy, for any such profile with \(\delta\ne0\).

**Q.** Can you show me that bound with numbers?

**A.** Take the Li-Kuhn ordering, \(\alpha=0\), \(\beta=\gamma=-\frac12\), so \(a=-\frac14\), \(b=-\frac12\), \(\delta=\frac12\). Let the mass rise exponentially from 1 to 4 over \(w=0.1\) bohr with \(V=0\), and let the tapers be 5 bohr long.

The taper energy in the numerator is \((1+\frac12)/(2\times5)=0.150\). In the layer \(u'=\ln4/w\), so \(\int m^bu'^2dx=(\ln4/w)\int_0^{\ln4}e^{-u/2}du=13.86\), since the last integral is 1. The attraction contributes \(-13.86/32=-0.433\).

The norm is \((1+2)\times5/3\) from the tapers plus 0.144 from the layer, or 5.144. The trial energy is \(-0.283/5.144=-0.055\) hartree. The computed lowest level, \(-0.090\) hartree, lies below it as it must.

**Q.** What happens to an electron arriving at ordinary energy?

**A.** For small \(w\) we may drop the right side of (1) inside the layer. Take an exponential mass ramp, with \(L=\ln(m_2/m_1)\) and \(u'=L/w\). Measuring \(v=u-\ln m_1\) from 0 to \(L\), equation (1) becomes

\[
f_{vv}+bf_v+\frac{\delta^2}{4}f=0 .
\]

Its characteristic roots are \(-b/2\pm\rho\), where

\[
\rho=\tfrac12\sqrt{b^2-\delta^2}=\tfrac12\sqrt{(1+2\alpha)(1+2\gamma)} .
\]

The solution starting with \(f=1\), \(f_v=0\) is

\[
f=e^{-bv/2}\left[\cosh\rho v+\frac{b}{2\rho}\sinh\rho v\right],\qquad
f_v=-\frac{\delta^2}{4\rho}e^{-bv/2}\sinh\rho v .
\]

The derivative follows because the cosh terms cancel and \(\rho^2-b^2/4=-\delta^2/4\). The solution starting with \(f=0\), \(g=1\) is \(f=(w/L)m_1^{-b}e^{-bv/2}\sinh(\rho v)/\rho\). Evaluate both at \(v=L\), with \(g=m^b(L/w)f_v\), and write \(C=\cosh\rho L\), \(S=\sinh(\rho L)/\rho\), with the limit \(S=L\) when \(\rho=0\), as for Li-Kuhn. The matrix \(M\) taking \((f,g)\) from left to right is then

\[
\begin{aligned}
M_{11}&=e^{-bL/2}(C+bS/2), & M_{12}&=\frac wL(m_1m_2)^{-b/2}S,\\
M_{21}&=-\frac{\delta^2L}{4w}(m_1m_2)^{b/2}S, & M_{22}&=e^{bL/2}(C-bS/2).
\end{aligned}
\]

Its determinant is \(C^2-\rho^2S^2=1\). On the right \(f=t\) and \(g=iq_2t\). Inverting \(M\) gives \(f_1=(M_{22}-iq_2M_{12})t\) and \(g_1=(-M_{21}+iq_2M_{11})t\). On the left \(f_1+g_1/(iq_1)=2\), hence

\[
\mathcal T=\frac{4q_1q_2}{(q_1M_{22}+q_2M_{11})^2+(M_{21}-q_1q_2M_{12})^2}.
\]

If \(S\ne0\), \(M_{21}\) grows as \(1/w\). Finite \(g\) on both sides then requires \(f\to0\) on both sides, and \(\mathcal T\) vanishes as \(w^2\). That is your hard wall.

For Gora-Williams with the masses and potentials used above, \(b=0\), \(\rho=i/2\) and \(S=2\sin(L/2)=1.278\), so \(M_{21}=-0.443/w\). At \(w=1/1024\) bohr this is \(-454\), and \(\mathcal T\approx4(1.265)/454^2=2.5\times10^{-5}\). Solving the discretized von Roos operator directly gives the same value. At \(w=1/128\) bohr it gives \(1.57\times10^{-3}\), larger by the expected factor of about 64.

**Q.** Where do the exceptional profiles enter?

**A.** Where \(S=0\). If \((1+2\alpha)(1+2\gamma)<0\), then \(\rho=i\sigma\) and \(S=\sin(\sigma L)/\sigma\), which vanishes at \(\sigma L=n\pi\) with nonzero integer \(n\). The layer then has a zero-energy resonance: \(f\) is flat at both ends. Here \(M_{12}=M_{21}=0\), while \(M_{11}=\pm e^{-bL/2}\) and \(M_{22}=\pm e^{bL/2}\) with a common sign. Since \(e^{bL}=(m_2/m_1)^b\), the factors \(m_j^b\) cancel and

\[
\mathcal T\to\frac{4k_1k_2}{(k_1+k_2)^2}.
\]

For \(\alpha=1\), \(\gamma=-2\), \(\beta=0\), one has \(\sigma=\frac32\), and the first resonance is at \(L=2\pi/3\), a mass ratio of 8.12. With \(m_1=1\) and the same energy and potentials, \(k_2=1.802\) per bohr and the formula gives 0.918. The direct calculation at \(w=1/512\) bohr agrees.

The condition \(S=0\) belongs to the exponential ramp. Other shapes have their own resonances, even for orderings such as Li-Kuhn, whose ramp has none. Take two equal steps in \(\ln m\) separated by a plateau. The attraction at the first step bends \(f\) downward, \(f\) falls linearly through zero across the plateau, and for one plateau length the second step makes it flat again. The transmission then stays finite as the whole profile shrinks.

So "abrupt junctions admit only equal outer exponents" needs a qualification: within this family, they alone give a limit that is both independent of the profile and bounded below. A resonant profile can transmit, but its lowest level still collapses.

**Q.** If neither Hermiticity nor the junction fixes \(a\), what does?

**A.** The microscopic model from which the mass came. Consider two bands with edges \(E_c(x)\), \(E_v(x)\) and a uniform real coupling \(P\):

\[
E_c\psi_c+Pp\,\psi_v=E\psi_c,\qquad Pp\,\psi_c+E_v\psi_v=E\psi_v .
\]

For \(E>E_v\), the second equation gives \(\psi_v=(E-E_v)^{-1}Pp\,\psi_c\). Inserting it in the first,

\[
\left[p\,\frac{P^2}{E-E_v(x)}\,p+E_c(x)\right]\psi_c=E\psi_c .
\]

This is your ordering, with \(m(x,E)=(E-E_v)/(2P^2)\). The inverse mass stands between the momenta because the electron passes to the valence component and back.

As a test, take \(P=1\) and \(E_c=-E_v=1+0.6(1-e^{-x^2/9})\), in atomic units. The two-band conduction level is 1.1505 hartree. With the mass evaluated at that energy, the BenDaniel-Duke operator reproduces it, while Zhu-Kroemer gives 1.1585 hartree. The selection belongs to this model; position-dependent coupling or extra interface terms would require a new derivation.

**Q.** How much would the wrong choice cost in a real quantum well?

**A.** Take a 6 nm well in the GaAs/AlGaAs regime, with rough typical values: masses 0.067 in the well and 0.092 in the barrier, and an offset of 0.23 eV. Put \(R=3\) nm. The even ground state has \(f\propto\cos kx\) inside and \(f\propto e^{-\kappa|x|}\) outside. Dividing the continuity condition for \(g\) by that for \(f\) gives

\[
k\tan kR=\left(\frac{m_b}{m_w}\right)^b\kappa,\qquad
k=\sqrt{2m_wE},\quad \kappa=\sqrt{2m_b(V-E)} .
\]

For BenDaniel-Duke the prefactor is \(0.067/0.092=0.728\), and the solution is \(E=59.1\) meV. There \(k=0.322\) and \(\kappa=0.642\) per nm, and both sides equal 0.468 per nm. For Zhu-Kroemer the prefactor is 1. The left side rises with \(E\) and \(\kappa\) falls, so the larger prefactor moves the crossing upward, to 70.4 meV. The ordering shift is 11.2 meV.

**Q.** Is that larger than what the model leaves out?

**A.** It exceeds each one-electron effect sized here, but exchange and exciton binding can come close to it. Relative to the BenDaniel-Duke level, one extra monolayer of width (about 0.28 nm) gives \(-3.2\) meV, a 0.02 eV larger offset \(+2.0\) meV, and masses 5% lower, as a rough allowance for temperature, \(+1.9\) meV. Energy-dependent masses with rough gaps of 1.42 and 1.80 eV give \(+0.9\) meV if the BenDaniel-Duke matching is kept. These masses and gaps imply a two-band \(P^2=E_g/(2m)\) about 8% smaller in the barrier, so the coupling is not uniform. Writing it as \(P^s p\,P^{1-s}\) with \(s\) from 0 to 1 moves this shift from \(+0.9\) to \(+3.6\) meV. An in-plane energy \(kT\) at 300 K gives \(-0.7\) meV for parabolic bands, because the heavier barrier mass lowers the effective barrier; with the energy-dependent masses the same in-plane wave number gives about \(-2.4\) meV. A sheet density of \(10^{11}\) cm\(^{-2}\), spread evenly over the well with a relative permittivity of about 13, bends the band by about 1 meV between centre and edge. That is the electrostatic term for symmetric doping alone. Doping on one side tilts the band by about 4 meV from edge to edge, and unscreened exchange at this density lowers the subband edge by roughly 2 meV at 300 K and 8 meV near zero temperature.

For one electron in an undoped well, the largest entries in this list are the ordering of the non-uniform coupling (up to \(+3.6\) meV) and one monolayer of width (\(-3.2\) meV). Three or four monolayers of width error could imitate the ordering shift, so a single measured level is weak evidence for an ordering. An optical line also contains the hole level and the exciton binding, which a simple variational estimate puts at 8 to 10 meV or more in this well, comparable to the ordering shift itself.

**Q.** Real interfaces are not perfectly sharp. Would grading rescue unequal exponents?

**A.** It makes them finite but dependent on the grading. Keep the potential step sharp and grade only the mass, exponentially over \(w\). The lowest levels in meV are:

| \(w\) (nm) | BenDaniel-Duke | Zhu-Kroemer | Gora-Williams |
|---|---|---|---|
| 1 | 59.2 | 69.3 | 67.8 |
| 0.3 | 59.2 | 70.0 | 64.9 |
| 0.1 | 59.1 | 70.3 | 53.3 |
| 0.01 | 59.1 | 70.4 | −638 |

A real graded interface grades the potential too; doing so linearly over the same width raises the 1 nm row by about 1 meV. Zhu-Kroemer and Gora-Williams share \(a=-\frac12\), so their difference is due to the attraction alone. It is 1.6, 5.1 and 17 meV in the first three rows. That is nearly the \(1/w\) growth expected at first order, where a depth of order \(1/w^2\) acts over a width \(w\). Then the level collapses.

Widths below atomic spacing probe the mathematical limit, not a material. At 0.001 nm the lowest Gora-Williams level is \(-75\) eV, and at 0.0003 nm it is \(-839\) eV. The ratio, 11.1, matches \((0.001/0.0003)^2\).

**Q.** Does the ordinary well state disappear with it?

**A.** A state held in the well remains, but it is not the one followed in the table, which collapses. There are two junctions, and for this ordering, ramp and mass ratio each binds one level, so two levels collapse, one even and one odd. The next level takes the hard-wall form. At \(w=0.001\) nm the third level is 160.2 meV, approaching the hard-wall value \(\pi^2/[2m_w(2R)^2]=155.9\) meV from above.

The remaining gap can be traced. With \(b=0\), \(g=f'\). Little amplitude outside means \(M_{21}f+M_{22}f'\approx0\) at the inner edge, and \(M_{22}=\cos(L/2)=0.99\), so \(f\approx-f'/M_{21}\) there. Here \(M_{21}=-1.32\) per bohr, so the node lies about 0.04 nm inside each interface. The effective width is 5.92 nm, and \(155.9\,(6/5.92)^2\approx160\) meV.

**Q.** Then I keep \(p\frac{1}{2m}p\), but change my justification?

**A.** Yes: cite the band model that gives your mass, and check whether its coupling is uniform across the interface and, if not, how it is ordered. The derivation above is exact for the energy-dependent mass and a uniform \(P\). For a varying \(P\) it stays exact in the case \(s=0\), with \(pP\) in the conduction equation and \(Pp\) in the valence equation, but in general not for other \(s\). Within the two-band formula the GaAs/AlGaAs numbers used here imply a non-uniform \(P\), so for them the ordering rests on that further choice, worth up to 2.7 meV in this well for \(s\) between 0 and 1. Spin-orbit and remote-band terms change the size of the non-uniformity, so this figure is a two-band estimate. Hermiticity tells you that the operator is allowed. The numerical output below gives the levels and transmissions to more digits.

## Calculated quantities

```
symmetry defect, von Roos: 3.2e-17 hartree
symmetry defect, -(1/2m)d^2: 0.1697 hartree
Box of 10 bohr, mass 1 to 4, tanh step: ground level
  BenDaniel-Duke: 0.026343 hartree
  Zhu-Kroemer: 0.019825 hartree
  Gora-Williams: 0.013792 hartree
  Li-Kuhn: 0.020905 hartree
Scattering: masses 1, 4; E=0.5, right V=0.3 hartree
  k1=1.0000, k2=1.2649 1/bohr
  BenDaniel-Duke: abrupt transmission 0.73013
  Zhu-Kroemer: abrupt transmission 0.98632
  Gora-Williams, w=1/128 bohr: 1.572e-03 (formula 1.572e-03)
  Gora-Williams, w=1/1024 bohr: 2.460e-05 (formula 2.460e-05)
  same w=1/1024 bohr, softer profile: 1.044e-05
Resonant ramp, alpha=1, gamma=-2, m2/m1=8.1205:
  transmission 0.91803 (formula 0.91804)
Free junction, w=0.1 bohr, Li-Kuhn: -0.09027 hartree
  trial bound, taper 5 bohr: -0.05505 hartree
Two-band conduction level: 1.150506 hartree
  reduced, BenDaniel-Duke: 1.150506 hartree
  reduced, Zhu-Kroemer: 1.158515 hartree
Well 6.0 nm, masses 0.067, 0.092, offset 0.23 eV
  abrupt BenDaniel-Duke: 59.121 meV
  abrupt Zhu-Kroemer: 70.366 meV
  ordering shift: +11.245 meV
Graded mass, lowest level (meV): w/nm, BDD, ZK, Gora-Williams
  1.000    59.177    69.303       67.75
  0.300    59.158    70.032       64.89
  0.100    59.136    70.253       53.30
  0.010    59.123    70.355     -638.16
  0.001    59.121    70.366   -75424.57
Gora-Williams at w=0.001 nm, matrix and junction formula:
  collapsed level -75.425, -76.384 eV
  third level 160.21, 160.21 meV
  hard-wall level 155.90 meV
  lowest level at w=0.0003 nm: -839.30 eV
Neglected effects (gaps 1.42, 1.8 eV; 300 K):
  nonparabolicity: +0.90 meV
  width +0.283 nm: -3.24 meV
  offset +0.02 eV: +1.95 meV
  in-plane energy kT: -0.72 meV
  both masses -5%: +1.86 meV
  band bending, 1e+11 cm^-2, eps 13: 1.04 meV
  kT=25.85 meV, (V-E)/kT=6.61
```
